**Raman spin-lattice relaxation: local temperature exponents for Debye phonons and narrow optical modes**

The two-phonon flip rate of a doublet is \(R=\int F(\omega)\,n(n+1)\,d\omega\), with \(n\) the Bose factor and \(x=\hbar\omega/k_BT\), and for temperature-independent \(F\ge0\) its exponent \(m=d\ln R/d\ln T\) is the average of \(x\coth(x/2)\), so that Debye phonons with \(F\propto\omega^6,\omega^8\) give the constant exponents 7 and 9 only at \(T\) far below the Debye temperature \(\theta\) and the crystal-field gap \(\Delta\) (D in the code). The program asserts the time-reversal sign rule on random operators and, for time-even \(V_1\) and \(V_2\), the amplitudes \(-2A\Delta/(\Delta^2-\omega^2)\) (integer \(J\)) and \(-2A\omega/(\Delta^2-\omega^2)\) (Kramers), with \(A=\langle\bar a|V_2PV_1|a\rangle\), against exact spin-phonon diagonalization, including the vanishing Kramers amplitude for equal operators. It asserts the thermal factor against explicit occupation sums, the \(\omega^d\) strain spectral function on cubic and square lattices, and the Debye, gap-correction, resonant-pole, Orbach–Blume and general average formulas against quadrature with finite-difference slopes. For narrow modes it asserts the narrow-band rate, the weighted-average formula for a fitted log-log slope, the end residual \(m'L^2/12\) with \(m'=dm/d\ln T\) and \(L\) the window length in \(\ln T\), and the exponent for a Klemens width. The output shows Debye exponents for \(\theta=300\) K falling from 7.00 and 9.00 at 10 K to 4.07 and 4.33 at 60 K. A \(J=3/2\) model with \(\Delta=300\) cm⁻¹ and two bands at 50 cm⁻¹ has \(T_1=2.2\ \mu\)s at 20 K and fitted exponents 5.22, 3.01 and 2.27 over 10–20, 20–40 and 40–80 K. For a 50 cm⁻¹ mode with a frequency-independent flip amplitude, a narrow Klemens width \(\gamma=\gamma_0\coth(x/4)\) with \(\gamma_0=0.02\) cm⁻¹ lowers \(m\) from 2.01 to 1.01 at 360 K. The printed unit of \(A\) stands for (cm⁻¹)².

## Numerical verification

```python
# Raman spin-lattice relaxation of a doublet a, abar = Theta a.
# Rate R(T) = int F(w) n(n+1) dw, n = Bose factor, x = w/T, exponent m = dlnR/dlnT.
# Under test for time-even V1, V2: amplitude M = -2 A D/(D^2-w^2) (integer J), -2 A w/(D^2-w^2) (Kramers),
# A = <abar|V2 P V1|a>, D = gap; Debye strain coupling F ~ w^p (p = 6, 8) gives
# R = T^(p+1) J_p(theta/T), so m = 7, 9 only for T << theta and T << D;
# a narrow mode of fixed width gives exp(x)/(exp(x)-1)^2 and m = x coth(x/2) > 2.
import numpy as np
from math import factorial, pi, sqrt, log, exp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm, polar
from scipy.optimize import brentq
from scipy.special import zeta

rng = np.random.default_rng(1)
c_cm = sc.c * 100
k_cm = sc.k / (sc.h * c_cm)            # cm^-1 per K
def bose2(x):                          # n(n+1) from the Bose factor
    n = 1 / np.expm1(x)
    return n * (n + 1)
def closed(x): return 1 / (4 * np.sinh(x / 2) ** 2)
def m_mode(x): return x / np.tanh(x / 2)
def integ(f, edges):
    e = sorted(edges)
    return sum(quad(f, a, b, epsabs=0, epsrel=1e-10, limit=300)[0] for a, b in zip(e, e[1:]))
def slope(R, T, h=1e-3): return (log(R(T * exp(h))) - log(R(T * exp(-h)))) / (2 * h)
def spin(J):
    M = np.arange(J, -J - 1, -1)
    Jp = np.diag(np.sqrt(J * (J + 1) - M[1:] * (M[1:] + 1)), 1)
    return (Jp + Jp.T) / 2, (Jp - Jp.T) / 2j, np.diag(M)

# time-reversal sign rule with random operators
for J in (2, 2.5, 3.5, 4):
    d = int(2 * J + 1)
    U = expm(-1j * pi * spin(J)[1])
    def rand(parity):
        H = rng.normal(size=(d, d)) + 1j * rng.normal(size=(d, d))
        H = H + H.conj().T
        return (H + parity * U @ H.conj() @ U.conj().T) / 2
    a = np.eye(d)[0]; ab = U @ a
    P = np.zeros((d, d)); P[1, 1] = P[-2, -2] = 1
    for parity in (1, -1):
        V1, V2 = rand(1), rand(parity)
        l, r = ab.conj() @ V2 @ P @ V1 @ a, ab.conj() @ V1 @ P @ V2 @ a
        assert abs(l) > 1e-3 and abs(l - parity * (-1) ** (d - 1) * r) < 1e-10

# flip amplitude from exact diagonalization (des Cloizeaux effective Hamiltonian)
def exact_flip(H0, V1, V2, ia, ib, w, n1, n2, nm=7):
    b = np.diag(np.sqrt(np.arange(1, nm)), 1); I = np.eye(nm)
    Q, N = b + b.T, b.T @ b
    k3 = lambda A, B, C: np.kron(A, np.kron(B, C))
    Is = np.eye(len(H0))
    H = k3(H0, I, I) + w * (k3(Is, N, I) + k3(Is, I, N)) + k3(V1, Q, I) + k3(V2, I, Q)
    E, C = np.linalg.eigh(H)
    lab = [(s, i, n1 + n2 - i) for s in (ia, ib) for i in range(n1 + n2 + 1)]
    rows = [s * nm * nm + i * nm + j for s, i, j in lab]
    pick = np.argsort(-(abs(C[rows]) ** 2).sum(0))[:len(rows)]
    W = polar(C[np.ix_(rows, pick)])[0]
    He = W @ np.diag(E[pick]) @ W.conj().T
    return He[lab.index((ib, n1 - 1, n2 + 1)), lab.index((ia, n1, n2))].real
def quadrupoles(J):
    x, y, z = spin(J)
    return (z @ x + x @ z).real, (x @ x - y @ y).real, z
D, w0, g, sig = 300.0, 50.0, 1.0, 1.0
O21, O22, Jz = quadrupoles(1.5)
HK = D / 2 * (Jz @ Jz - np.eye(4) / 4)
P21, _, Lz = quadrupoles(1)
HN = D * (np.eye(3) - Lz @ Lz)
M_K = lambda w, gg: -2 * (3 * gg ** 2) * w / (D ** 2 - w ** 2)
M_N = lambda w, gg: -2 * (-gg ** 2 / 2) * D / (D ** 2 - w ** 2)
gs = 0.1                               # small so that fourth order is negligible
for w, n1, n2 in ((20, 1, 0), (50, 1, 0), (90, 1, 0), (50, 2, 1), (50, 1, 2)):
    f = sqrt(n1 * (n2 + 1))
    assert abs(exact_flip(HK, gs * O21, gs * O22, 1, 2, w, n1, n2) / (f * M_K(w, gs)) - 1) < 1e-3
    assert abs(exact_flip(HN, gs * P21, gs * P21, 0, 2, w, n1, n2) / (f * M_N(w, gs)) - 1) < 1e-3
assert abs(exact_flip(HK, O21 + O22, O21 + O22, 1, 2, w0, 1, 0)) < 1e-9
M_exact = exact_flip(HK, g * O21, g * O22, 1, 2, w0, 1, 0)
assert abs(M_exact / M_K(w0, g) - 1) < 1e-2

# thermal average by explicit sums over occupations
for x in (0.3, 2.0, 7.0):
    n = np.arange(400); p = np.exp(-x * n); p /= p.sum()
    s = (np.outer(p * n, p * (n + 1))).sum()
    assert abs(s / closed(x) - 1) < 1e-10
    assert abs(s / (exp(x) / (exp(x) - 1) ** 2) - 1) < 1e-10

# lattice strain coupling: <sin^2(qx)/w exp(-w/T)>, w^2 = 4 sum sin^2(q/2); dispersion error O(T^2)
Tl = 0.1
q = (np.arange(128) + 0.5) * pi / 128; s2 = 4 * np.sin(q / 2) ** 2
w3 = np.sqrt(s2[:, None, None] + s2[None, :, None] + s2[None, None, :])
lat3 = (np.sin(q)[:, None, None] ** 2 / w3 * np.exp(-w3 / Tl)).mean() / (Tl ** 4 / pi ** 2)
q = (np.arange(1000) + 0.5) * pi / 1000; s2 = 4 * np.sin(q / 2) ** 2
w2 = np.sqrt(s2[:, None] + s2[None, :])
lat2 = (np.sin(q)[:, None] ** 2 / w2 * np.exp(-w2 / Tl)).mean() / (Tl ** 3 / (2 * pi))
assert abs(lat3 - 1) < 0.01 and abs(lat2 - 1) < 0.015
print(f"lattice/Debye Laplace ratio at T={Tl} (lattice units): 3D {lat3:.4f}, 2D {lat2:.4f}")

# Debye model, energies in K
theta, gap = 300.0, 600.0
def Jint(p, X): return integ(lambda x: x ** p * closed(x), [0, min(X, 150) / 4, min(X, 150)])
def m_debye(p, T): X = theta / T; return p + 1 - X ** (p + 1) * closed(X) / Jint(p, X)
def rate(F, T, top=theta): return integ(lambda w: F(w) * bose2(w / T), [0, top / 4, top / 2, top])
Jinf = lambda p: factorial(p) * zeta(p)
print(f"Debye: theta = {theta:.0f} K, gap where used = {gap:.0f} K")
for p in (6, 8):
    assert abs(Jint(p, 150) / Jinf(p) - 1) < 1e-8
    free = lambda T: rate(lambda w: w ** p, T)
    gapped = lambda T: rate(lambda w: w ** p / (gap ** 2 - w ** 2) ** 2, T)
    coef = 4 * Jinf(p + 2) / Jinf(p)
    assert abs((slope(gapped, 6.0) - p - 1) / (coef * (6 / gap) ** 2) - 1) < 0.05  # next order ~2%
    assert abs(slope(free, 100 * theta) - 2) < 1e-3
    print(f"p={p}: J(inf) = {Jinf(p):.2f}, gap coefficient 4J(p+2)/J(p) = {coef:.1f}")
    for T in (10.0, 30.0, 60.0, 150.0, 300.0):
        assert abs(slope(free, T) - m_debye(p, T)) < 1e-4
        print(f"  p={p} T={T:.0f} K: m = {m_debye(p, T):.3f}, with gap m = {slope(gapped, T):.3f}")
    Th = brentq(lambda T: m_debye(p, T) - p - 0.5, 5, 200)
    print(f"  p={p}: m down by 0.5 at T = {Th:.1f} K, T/theta = {Th / theta:.4f}")

# gap inside the band: Orbach resonance and Orbach-Blume limit
def kramers_wide(T, De, G, top):
    f = lambda w: w ** 6 * abs(1 / (De - w - 0.5j * G) - 1 / (De + w)) ** 2 * bose2(w / T)
    e = [0, De - 5 * G, De, De + 5 * G, De / 4, 2 * De, top]
    e += [De - 100 * G, De + 100 * G] if 100 * G < De / 2 else [20 * De, top / 10]
    return integ(f, e)
res = kramers_wide(20, 100, 0.01, theta) / (2 * pi / 0.01 * 100.0 ** 6 * closed(5.0))
m_res = slope(lambda T: kramers_wide(T, 100, 0.01, theta), 20.0)
assert abs(res - 1) < 1e-2 and abs(m_res - m_mode(5.0)) < 2e-2
m_ob = slope(lambda T: kramers_wide(T, 1.0, 0.1, 6000.0), 100.0)
assert abs(m_ob - 5) < 1e-3
print(f"gap 100 K, width 0.01 K, T=20 K: full/pole = {res:.4f}, m = {m_res:.3f}")
print(f"T/gap = 100, theta/T = 60, width/gap = 0.1: m = {m_ob:.4f}")

# general average formula on a mixed spectrum
F = lambda w: (w / theta) ** 8 + 0.02 * exp(-((w - 70) / 15) ** 2) * (w / 70) ** 2
for T in (8.0, 40.0, 2000.0):
    avg = rate(lambda w: F(w) * m_mode(w / T), T) / rate(F, T)
    assert abs(slope(lambda t: rate(F, t), T) - avg) < 1e-4 and avg > 2

# narrow optical bands, energies in cm^-1
T0 = w0 / k_cm
overlap = 1 / (2 * sqrt(pi) * sig)
pref = 2 * 2 * 2 * pi * (2 * pi * c_cm)  # 1/T1 = 2W, two channels, golden rule
gauss = lambda w: exp(-(w - w0) ** 2 / (2 * sig ** 2)) / (sqrt(2 * pi) * sig)
full = lambda T: pref * integ(lambda w: (gauss(w) * M_K(w, g)) ** 2 * bose2(w / (k_cm * T)),
                              [w0 - 8 * sig, w0, w0 + 8 * sig])
C = pref * M_K(w0, g) ** 2 * overlap
print(f"k_B = {k_cm:.5f} cm^-1/K")
print(f"J=3/2: D = {D:.0f}, w0 = {w0:.0f}, g = {g:.0f}, sigma = {sig:.0f} cm^-1; w0/k_B = {T0:.2f} K")
print(f"A = {(O22 @ np.diag([1, 0, 0, 1]) @ O21)[2, 1] * g * g:.4f} cm^-2")
print(f"M = {M_K(w0, g):.4e} cm^-1, exact diagonalization {M_exact:.4e} cm^-1")
print(f"overlap = {overlap:.4f} cm, prefactor C = {C:.4e} s^-1")
for T in (10.0, 20.0, 40.0, 80.0):
    x = T0 / T
    assert abs(full(T) / (C * closed(x)) - 1) < 0.01   # finite width: below (sigma/kT)^2/4
    assert abs(slope(full, T) - m_mode(x)) < 0.03
    print(f"T={T:.0f} K: x = {x:.3f}, n(n+1) = {closed(x):.4e}, m = {m_mode(x):.3f}")
    print(f"   1/T1 = {C * closed(x):.3e} s^-1, T1 = {1e6 / (C * closed(x)):.4g} us")
for m in (9, 7, 5, 4, 3):
    x = brentq(lambda y: m_mode(y) - m, 0.01, 20)
    assert abs(slope(lambda t: bose2(T0 / t), T0 / x) - m) < 1e-4
    print(f"m = {m} at x = {x:.3f}, T = {T0 / x:.2f} K")
for Ta, Tb in ((10, 20), (20, 40), (40, 80)):
    u1, u2 = log(Ta), log(Tb); L = u2 - u1
    u = np.linspace(u1, u2, 4001); y = np.log(bose2(T0 * np.exp(-u)))
    fit = np.polyfit(u, y, 1); r = y - np.polyval(fit, u)
    wavg = quad(lambda v: m_mode(T0 * exp(-v)) * 6 * (v - u1) * (u2 - v) / L ** 3, u1, u2)[0]
    xc = T0 / sqrt(Ta * Tb); mp = -m_mode(xc) + 2 * xc ** 2 * closed(xc)
    fd = (m_mode(xc * exp(-1e-4)) - m_mode(xc * exp(1e-4))) / 2e-4
    assert abs(fit[0] - wavg) < 1e-3 and abs(mp - fd) < 1e-6
    assert abs((r[0] + r[-1]) / 2 / (mp * L ** 2 / 12) - 1) < 0.1   # quartic term ~5%
    print(f"fit {Ta}-{Tb} K: exponent {fit[0]:.3f}, max |ln residual| {abs(r).max():.4f}")
    print(f"   mid-window x = {xc:.3f}, m' = {mp:.3f}, m'L^2/12 = {mp * L ** 2 / 12:.4f}")

# damped mode with Klemens width gamma = gamma0 coth(x/4)
gamma0 = 0.02
def damped(T):
    G = gamma0 / np.tanh(T0 / T / 4)
    S = lambda w: 2 * w0 / pi * w * G / ((w * w - w0 * w0) ** 2 + (w * G) ** 2)
    e = [0, w0 - 50 * G, w0 - 3 * G, w0, w0 + 3 * G, w0 + 50 * G, 3 * w0, 10 * w0]
    return integ(lambda w: S(w) ** 2 * bose2(w / (k_cm * T)), e)
for T in (20.0, 80.0, 360.0):
    x = T0 / T
    mk = m_mode(x) - (x / 2) / np.sinh(x / 2)
    assert abs(damped(T) * pi * gamma0 / np.tanh(x / 4) / closed(x) - 1) < 2e-3
    assert abs(slope(damped, T) - mk) < 2e-3
    print(f"Klemens width, T={T:.0f} K: m = {mk:.3f}, fixed width m = {m_mode(x):.3f}")
print("every check passed")
```

Printed output:

```
lattice/Debye Laplace ratio at T=0.1 (lattice units): 3D 0.9949, 2D 0.9924
Debye: theta = 300 K, gap where used = 600 K
p=6: J(inf) = 732.49, gap coefficient 4J(p+2)/J(p) = 221.1
  p=6 T=10 K: m = 7.000, with gap m = 7.064
  p=6 T=30 K: m = 6.289, with gap m = 6.544
  p=6 T=60 K: m = 4.072, with gap m = 4.165
  p=6 T=150 K: m = 2.444, with gap m = 2.461
  p=6 T=300 K: m = 2.117, with gap m = 2.121
  p=6: m down by 0.5 at T = 27.5 K, T/theta = 0.0917
p=8: J(inf) = 40484.40, gap coefficient 4J(p+2)/J(p) = 358.9
  p=8 T=10 K: m = 9.000, with gap m = 9.106
  p=8 T=30 K: m = 7.322, with gap m = 7.544
  p=8 T=60 K: m = 4.332, with gap m = 4.397
  p=8 T=150 K: m = 2.486, with gap m = 2.498
  p=8 T=300 K: m = 2.127, with gap m = 2.130
  p=8: m down by 0.5 at T = 21.8 K, T/theta = 0.0728
gap 100 K, width 0.01 K, T=20 K: full/pole = 0.9999, m = 5.068
T/gap = 100, theta/T = 60, width/gap = 0.1: m = 4.9999
k_B = 0.69503 cm^-1/K
J=3/2: D = 300, w0 = 50, g = 1, sigma = 1 cm^-1; w0/k_B = 71.94 K
A = 3.0000 cm^-2
M = -3.4286e-03 cm^-1, exact diagonalization -3.4273e-03 cm^-1
overlap = 0.2821 cm, prefactor C = 1.5699e+07 s^-1
T=10 K: x = 7.194, n(n+1) = 7.5230e-04, m = 7.205
   1/T1 = 1.181e+04 s^-1, T1 = 84.67 us
T=20 K: x = 3.597, n(n+1) = 2.8974e-02, m = 3.800
   1/T1 = 4.548e+05 s^-1, T1 = 2.199 us
T=40 K: x = 1.798, n(n+1) = 2.3776e-01, m = 2.512
   1/T1 = 3.732e+06 s^-1, T1 = 0.2679 us
T=80 K: x = 0.899, n(n+1) = 1.1566e+00, m = 2.133
   1/T1 = 1.816e+07 s^-1, T1 = 0.05508 us
m = 9 at x = 8.998, T = 8.00 K
m = 7 at x = 6.987, T = 10.30 K
m = 5 at x = 4.928, T = 14.60 K
m = 4 at x = 3.830, T = 18.78 K
m = 3 at x = 2.576, T = 27.93 K
fit 10-20 K: exponent 5.220, max |ln residual| 0.2115
   mid-window x = 5.087, m' = -4.826, m'L^2/12 = -0.1932
fit 20-40 K: exponent 3.013, max |ln residual| 0.0813
   mid-window x = 2.543, m' = -1.780, m'L^2/12 = -0.0712
fit 40-80 K: exponent 2.274, max |ln residual| 0.0241
   mid-window x = 1.272, m' = -0.512, m'L^2/12 = -0.0205
Klemens width, T=20 K: m = 3.187, fixed width m = 3.800
Klemens width, T=80 K: m = 1.166, fixed width m = 2.133
Klemens width, T=360 K: m = 1.008, fixed width m = 2.007
every check passed
```
